\section*{Deriving the LKAG Exchange Formula from Lloyd's Formula}

\section{Definitions and conventions}

Independent electrons move in non-overlapping cells $i$, in Hartree atomic units. The potential in cell $i$ is
\begin{equation}
V_i=v_i(\mathbf r)-b_i(\mathbf r)\,\mathbf e_i\cdot\boldsymbol\sigma ,\qquad |\mathbf e_i|=1,
\end{equation}
and it vanishes between the cells. The direction $\mathbf e_i$ is uniform within its cell. When it turns, the functions $v_i$ and $b_i$ stay as they are: the potentials are frozen and rotated rigidly. In the reference state all $\mathbf e_i=\hat{\mathbf z}$. There is no spin-orbit coupling and no magnetic field acting on the orbits.

Exchange constants are defined for unit vectors, with each pair counted twice:
\begin{equation}
E_{\rm H}=-\sum_{i\neq j}J_{ij}\,\mathbf e_i\cdot\mathbf e_j ,\qquad J_{ij}=J_{ji}.
\label{heis}
\end{equation}
Positive $J_{ij}$ favours parallel directions. Another counting convention changes $J_{ij}$ by a factor of two.

The free Hamiltonian is $H_0$, and $G_0(E)=(E-H_0)^{-1}$. Energies on the real axis mean $E+i0$. The label $L$ counts the partial waves of a cell in a real basis, ${\rm Tr}_L$ is the trace over them, and ${\rm Tr}$ includes spin. The formula to be derived, named after Liechtenstein, Katsnelson, Antropov and Gubanov (LKAG), is
\begin{equation}
J_{ij}=\frac1{4\pi}\,{\rm Im}\int^{E_F}\!dE\;{\rm Tr}_L\!\left[\delta_i\,\tau^{\uparrow}_{ij}\,\delta_j\,\tau^{\downarrow}_{ji}\right],\qquad
\delta_i=t_{i\uparrow}^{-1}-t_{i\downarrow}^{-1}.
\label{lkag}
\end{equation}
The matrices $t_i$ and $\tau$ are defined in the next part. The integral starts below the whole spectrum.

\section{Lloyd's formula}

At zero temperature and fixed Fermi energy the grand potential is $\Omega=\int^{E_F}(E-E_F)\,n(E)\,dE$, with $n$ the density of states. Let $N(E)$ be the number of states below $E$, so that $n=dN/dE$. Integration by parts gives
\begin{equation}
\Omega=-\int^{E_F}N(E)\,dE ,
\label{omega}
\end{equation}
because the boundary term vanishes at $E_F$ through the factor $E-E_F$, and at the lower end through $N=0$.

The density of states is $n=-\pi^{-1}\,{\rm Im\,Tr}\,(E-H)^{-1}$, and ${\rm Tr}(E-H)^{-1}=\frac{d}{dE}\ln\det(E-H)$. Since $E-H=(E-H_0)(1-G_0V)$ with $V=\sum_iV_i$,
\begin{equation}
N(E)-N_0(E)=-\frac1\pi\,{\rm Im}\ln\det(1-G_0V).
\label{nfull}
\end{equation}

Because $V$ vanishes outside the cells, the determinant can be taken over the cells alone. Split $G_0=G_{\rm d}+G_{\rm o}$, where $G_{\rm d}$ connects points of the same cell and $G_{\rm o}$ points of different cells. Then
\begin{equation}
1-G_0V=\left[1-G_{\rm o}T\right](1-G_{\rm d}V),\qquad T=V(1-G_{\rm d}V)^{-1}.
\label{split}
\end{equation}
The operator $T$ is block diagonal; its block $T_i$ describes repeated scattering within cell $i$.

Between different cells the free propagator separates into regular free solutions $R_i$ about each centre,
\begin{equation}
(G_{\rm o})_{ij}=R_i\,g_{ij}\,R_j^{T}\quad(i\ne j),\qquad g_{ii}=0 .
\end{equation}
In three dimensions this is the two-centre expansion of the free wave, which holds for non-overlapping spheres. Truncating it at a largest angular momentum is an approximation. With $\det(1-AB)=\det(1-BA)$,
\begin{equation}
\det(1-G_{\rm o}T)=\det(1-R\,g\,R^{T}T)=\det(1-g\,t),\qquad t_i=R_i^{T}T_iR_i .
\end{equation}
Finally $1-gt=(t^{-1}-g)\,t$, so
\begin{equation}
\det(1-G_0V)=\Big[\prod_i\det(1-G_{\rm d}V_i)\,\det t_i\Big]\det(t^{-1}-g).
\label{factor}
\end{equation}
Equations (\ref{nfull}) and (\ref{factor}) are Lloyd's formula.

Now turn $\mathbf e_i$. The potential becomes $UV_iU^\dagger$ with $U$ a rotation in spin space. Since $G_0$ and $R_i$ do not act on spin, $T_i$ and $t_i$ become $UT_iU^\dagger$ and $Ut_iU^\dagger$. The bracket in (\ref{factor}) is therefore unchanged. Inserting the rest in (\ref{omega}), the two minus signs cancel:
\begin{equation}
\Delta\Omega=\frac1\pi\,{\rm Im}\int^{E_F}\!dE\;\Delta\,{\rm Tr}\ln(t^{-1}-g).
\label{domega}
\end{equation}
All dependence on the angles sits in how the cells are connected.

\section{Tilting two exchange fields}

In the reference state $t_i^{-1}$ is diagonal in spin, with entries $t_{i\uparrow}^{-1}$ and $t_{i\downarrow}^{-1}$. It equals $\bar m_i+\frac12\delta_i\sigma_z$, with $\bar m_i$ the mean of the two. Rotation replaces $\sigma_z$ by $\mathbf e_i\cdot\boldsymbol\sigma$:
\begin{equation}
t_i^{-1}(\mathbf e_i)=\bar m_i+\tfrac12\,\delta_i\,\mathbf e_i\cdot\boldsymbol\sigma .
\label{rot}
\end{equation}
Let $\mathbf u_i\perp\hat{\mathbf z}$ be the small transverse part of the direction. Then $\mathbf e_i=\mathbf u_i+\hat{\mathbf z}\sqrt{1-u_i^2}$, and the change of (\ref{rot}) is
\begin{equation}
X_i=\tfrac12\delta_i\left(\mathbf u_i\cdot\boldsymbol\sigma-\tfrac12u_i^2\,\sigma_z+\dots\right).
\label{x}
\end{equation}

Define the scattering path operator of the reference state, $\tau=(t^{-1}-g)^{-1}$. Expanding the logarithm,
\begin{equation}
{\rm Tr}\ln(\tau^{-1}+X)={\rm Tr}\ln\tau^{-1}+{\rm Tr}\,\tau X-\tfrac12{\rm Tr}\,\tau X\tau X+\dots
\end{equation}
Tilt cells $i\neq j$, so $X=X_i+X_j$, and keep the term proportional to both $\mathbf u_i$ and $\mathbf u_j$. The linear term is a sum of one-cell contributions and gives nothing mixed. The quadratic term has two cross products, equal by cyclic permutation, and their sum removes the factor $\frac12$:
\begin{equation}
\left[{\rm Tr}\ln\right]_{\rm mixed}=-{\rm Tr}\left[X_i\,\tau_{ij}\,X_j\,\tau_{ji}\right].
\label{mixed}
\end{equation}
At this order $X_i=\frac12\delta_i\,\mathbf u_i\cdot\boldsymbol\sigma$ suffices, since the $u_i^2$ part would make the product cubic.

\section{The spin trace}

The matrix $\tau$ is diagonal in spin, while $\sigma_x$ and $\sigma_y$ flip it. The electron therefore travels from $j$ to $i$ with one spin and back with the other. Define
\begin{equation}
A_{ij}={\rm Tr}_L[\delta_i\tau^\uparrow_{ij}\delta_j\tau^\downarrow_{ji}],\qquad
A'_{ij}={\rm Tr}_L[\delta_i\tau^\downarrow_{ij}\delta_j\tau^\uparrow_{ji}].
\end{equation}
For Cartesian components $a,b\in\{x,y\}$ the spin sum is
\begin{equation}
{\rm Tr}[\delta_i\sigma_a\tau_{ij}\delta_j\sigma_b\tau_{ji}]
=(\sigma_a)_{\downarrow\uparrow}(\sigma_b)_{\uparrow\downarrow}A_{ij}
+(\sigma_a)_{\uparrow\downarrow}(\sigma_b)_{\downarrow\uparrow}A'_{ij}.
\end{equation}
With $(\sigma_x)_{\uparrow\downarrow}=(\sigma_x)_{\downarrow\uparrow}=1$ and $(\sigma_y)_{\uparrow\downarrow}=-i=-(\sigma_y)_{\downarrow\uparrow}$, the $xx$ and $yy$ terms are both $A_{ij}+A'_{ij}$. The $xy$ term is $-i(A_{ij}-A'_{ij})$ and the $yx$ term is its negative.

Without spin-orbit coupling and orbital fields, $\delta_i^T=\delta_i$ and $(\tau^s_{ij})^T=\tau^s_{ji}$ in a real basis. A trace equals the trace of the transpose, hence
\begin{equation}
A_{ij}={\rm Tr}_L[\tau^\downarrow_{ij}\,\delta_j\,\tau^\uparrow_{ji}\,\delta_i]=A'_{ij}.
\end{equation}
The $xy$ and $yx$ terms vanish, and no preferred sense of rotation appears. With the two factors $\frac12$ from $X_i$ and $X_j$, (\ref{mixed}) becomes $-\frac14\cdot2A_{ij}\,\mathbf u_i\cdot\mathbf u_j$. By (\ref{domega}),
\begin{equation}
\Delta\Omega_{\rm mixed}=-\frac1{2\pi}\,{\rm Im}\int^{E_F}\!dE\,A_{ij}(E)\;\mathbf u_i\cdot\mathbf u_j .
\label{result}
\end{equation}

In the Heisenberg energy, $\mathbf e_i\cdot\mathbf e_j=\mathbf u_i\cdot\mathbf u_j+1-\frac12u_i^2-\frac12u_j^2+\dots$ The pair occurs twice in (\ref{heis}), so its mixed term is $-2J_{ij}\,\mathbf u_i\cdot\mathbf u_j$. Equating this with (\ref{result}) gives (\ref{lkag}). For tilts $\theta_i,\theta_j$ in one plane, $J_{ij}=-\frac12\,\partial^2\Omega/\partial\theta_i\partial\theta_j$ at zero angle.

\section{Turning one cell: the sum rule}

Turn cell $i$ alone by $\theta$. Now the linear term matters, through the $\sigma_z$ part of (\ref{x}). To order $\theta^2$,
\begin{align}
{\rm Tr}\,\tau X&=-\tfrac{\theta^2}4\,{\rm Tr}_L[\delta_i(\tau^\uparrow-\tau^\downarrow)_{ii}],\\
-\tfrac12{\rm Tr}\,\tau X\tau X&=-\tfrac12\cdot\tfrac{\theta^2}4\cdot2A_{ii}=-\tfrac{\theta^2}4A_{ii}.
\end{align}
From the definition of $\tau$, $\tau^\uparrow-\tau^\downarrow=\tau^\uparrow\big[(\tau^\downarrow)^{-1}-(\tau^\uparrow)^{-1}\big]\tau^\downarrow=-\tau^\uparrow\delta\,\tau^\downarrow$. The first trace is therefore $-\sum_kA_{ik}$, including $k=i$. The $A_{ii}$ terms cancel, leaving
\begin{equation}
\Delta\Omega=\frac{\theta^2}{4\pi}\,{\rm Im}\int^{E_F}\!dE\sum_{k\ne i}A_{ik}=\theta^2J_i,\qquad J_i=\sum_{k\neq i}J_{ik}.
\label{sum}
\end{equation}
The Heisenberg energy gives the same, $2J_i(1-\cos\theta)\simeq J_i\theta^2$. The pair constants thus account for the whole one-cell stiffness at second order, as they must: turning all cells together costs nothing.

\section{Other forms and the weak-scattering limit}

The inverse $t_i^{-1}$ diverges where $\det t_i=0$, but the integrand does not. For $i\ne j$, $\tau_{ij}=t_iY_{ij}t_j$ with $Y=g(1-tg)^{-1}$. Also $t_{i\downarrow}\delta_it_{i\uparrow}=t_{i\uparrow}\delta_it_{i\downarrow}=t_{i\downarrow}-t_{i\uparrow}$. Hence
\begin{equation}
A_{ij}={\rm Tr}_L\big[(t_{i\downarrow}-t_{i\uparrow})Y^\uparrow_{ij}(t_{j\downarrow}-t_{j\uparrow})Y^\downarrow_{ji}\big].
\end{equation}
For weak scattering $Y\simeq g$, and two local spin-dependent scatterers are coupled by free electrons. In three dimensions, with $s$ waves and distance $R$, $g_{ij}g_{ji}\propto e^{2ikR}/R^2$. At large $R$ the energy integral is governed by its upper end, where $\int^{k_F}k\,dk\,e^{2ikR}\simeq k_Fe^{2ik_FR}/(2iR)$. The coupling then oscillates with wave number $2k_F$ and falls as $R^{-3}$, the Ruderman-Kittel-Kasuya-Yosida behaviour.

The same expansion can be made directly on $\ln\det(E-H)$, which differs from $\ln\det(t^{-1}-g)$ by terms independent of angle. With $B_i=V_{i\uparrow}-V_{i\downarrow}=-2b_i$ and $G$ the full Green function, it gives $A_{ij}={\rm Tr}[B_iG^\uparrow_{ij}B_jG^\downarrow_{ji}]$, the trace now running over space.

\section{From the grand potential to the total energy}

Two further steps lie between (\ref{result}) and a total energy.

First, the electron number rather than $E_F$ may be fixed. The term linear in $\mathbf u_i$ has zero spin trace, so the number at fixed $E_F$ changes by $O(u^2)$. Restoring it alters the energy by the square of this change, $O(u^4)$, if the density of states at $E_F$ is finite and nonzero. In a gapped system the number does not change at all for small tilts. The exchange constants are the same in both cases.

Second, in density-functional theory the potentials depend on the density. Take as input $n_{\rm in}$ the reference spin density, rotated rigidly in each cell, and let $n_{\rm out}$ be the density produced by the rotated potentials $V[n_{\rm in}]$. Let the exchange-correlation functional be local and the spin density collinear within each cell. The interaction and double-counting terms evaluated at $n_{\rm in}$ then do not change under the rotation, and the band energy carries the whole change. The estimate is the band energy minus $\int V[n_{\rm in}]\,n_{\rm in}$ plus $F[n_{\rm in}]$, where $E=T_s+F$ and $F$ holds the external and interaction terms. It should not be compared with $E[n_{\rm in}]$: the direction of $n_{\rm in}$ jumps at a cell edge, and where the spin density does not vanish there the kinetic energy $T_s[n_{\rm in}]$ is infinite in the continuum. It can be compared with $E[n_{\rm out}]$. The band energy is $T_s[n_{\rm out}]+\int V[n_{\rm in}]\,n_{\rm out}$, so $E[n_{\rm out}]$ minus the estimate is
\begin{equation}
F[n_{\rm out}]-F[n_{\rm in}]-\int V[n_{\rm in}]\,(n_{\rm out}-n_{\rm in}).
\end{equation}
Since $V[n_{\rm in}]=\delta F/\delta n$ at $n_{\rm in}$, the linear terms cancel and an error quadratic in the difference $n_{\rm out}-n_{\rm in}$ remains.

That difference is itself linear in the tilt. The derivative of the band energy with respect to the angle of cell $i$ is the expectation value of $\partial H/\partial\theta$. With $\mathbf m=\langle\boldsymbol\sigma\rangle$ the output spin density,
\begin{equation}
2J_i\theta=-\int b_i\,(m_x-\theta\,m_z)
\quad\Rightarrow\quad
\frac{\int b_im_x}{\theta\int b_im_z}=1-\frac{2J_i}{\int b_im_z}.
\label{lag}
\end{equation}
The left side of the last equation is the angle of the field-weighted output moment divided by the angle of the field. It differs from one whenever $J_i\neq0$, so the neglected energy is in general of order $\theta^2$, like the term kept. The same argument applied to a cell $j\neq i$, whose field is not turned, gives $-2J_{ij}\theta=-\int b_jm_x$, so the output moment tilts there too. The LKAG formula gives the frozen-potential curvature. The field-weighted output moments follow the fields closely when $2\sum_{k\ne i}|J_{ik}|$ is small compared with $\int b_im_z$ in every cell; a $J_i$ that is small only by cancellation between pairs is not enough.

\section{Worked example: three magnetic wells}

The model is one-dimensional, with round parameters and no material in mind. Hard walls stand at $0$ and $16.4$ bohr. The kinetic energy is the three-point difference on a grid of step $0.2$ bohr, which defines the model. Wells of 11 grid points are centred at $4.0$, $8.0$ and $12.4$ bohr. With $x$ in bohr from the centre of a well,
\begin{equation}
v=-1.0\,(1+0.2x)\ \text{Ha},\qquad b=0.3\,(1-0.3x)\ \text{Ha}.
\end{equation}
Here $G_0$ is the propagator of the empty box. It too separates between cells, into one even and one odd wave per cell, so each $t_{i}$ is a $2\times2$ matrix per spin. At $E=-0.6+0.2i$ Ha the pair trace $A_{12}$ is $0.007645+0.007687i$, from the scattering matrices and from the full Green function alike.

The lowest spin-up levels are $-0.9284$, $-0.9064$, $-0.8825$ and $-0.0773$ Ha; the lowest spin-down levels are $-0.4512$, $-0.4145$ and $-0.3698$ Ha. Three electrons fill the lower up group. A fourth enters the lowest down level. With $E_F$ in the middle of the gap, (\ref{lkag}) gives, in mHa:
\begin{center}
\begin{tabular}{lrrr}
 & $J_{12}$ & $J_{23}$ & $J_{13}$\\
3 electrons & $-0.467$ & $-0.180$ & $0.001$\\
4 electrons & $2.924$ & $1.450$ & $-0.209$
\end{tabular}
\end{center}
The nearest-neighbour value $J_{12}$ is $-12.7$ meV and $79.6$ meV respectively. Finite differences of the summed occupied levels, with the fields of two wells tilted, give the same constants; the numerical check below tests this agreement.

\textbf{Stability.} For small tilts (\ref{heis}) and the sum rule give $\Delta\Omega=\sum_{i<j}J_{ij}|\mathbf u_i-\mathbf u_j|^2$. With $\mathbf a=\mathbf u_1-\mathbf u_2$ and $\mathbf c=\mathbf u_2-\mathbf u_3$ this is $(J_{12}+J_{13})a^2+(J_{23}+J_{13})c^2+2J_{13}\,\mathbf a\cdot\mathbf c$. For four electrons the coefficients are $2.715$, $1.241$ and $-0.418$ mHa. The form is positive, since $2.715\times1.241>0.209^2$, and the parallel state is a local minimum. For three electrons both squares have negative coefficients and the cross term is negligible: the parallel state is stationary but a maximum with respect to relative tilts. The derivation does not need a stable reference. A collinear one is always stationary here, because the term linear in $\mathbf u_i$ has zero spin trace. In a collinear reference with some fields reversed, (\ref{rot}) holds with $\delta_i$ taken along each cell's own direction. With $\delta_i$ taken as global up minus down, the right side of (\ref{lkag}) gives $J_{ij}\,\mathbf e_i\cdot\mathbf e_j$, which has the opposite sign for an antiparallel pair.

\textbf{Why filling changes the sign.} Consider two sites with one orbital each, local levels $\mp B$ and hopping $w\ll B$, their fields at an angle $\theta$. In local spin axes, hopping between like spins is $w\cos\frac\theta2$ and between unlike spins $w\sin\frac\theta2$, in magnitude. To second order in $w$ the levels are
\begin{equation}
-B\pm w\cos\tfrac\theta2-\frac{w^2}{2B}\sin^2\tfrac\theta2,\qquad
B\pm w\cos\tfrac\theta2+\frac{w^2}{2B}\sin^2\tfrac\theta2 .
\end{equation}
Filling the lower pair gives $-2B-(w^2/B)\sin^2\frac\theta2$, which favours antiparallel fields. One more electron adds the constant $B$ and, at leading order in the angle dependence, $-w\cos\frac\theta2$, which favours parallel fields and wins for $w\ll B$. The nearest-neighbour constants $J_{12}$ and $J_{23}$ of the three wells show the same change of sign; $J_{13}$, which this two-site model does not describe, changes the other way.

\textbf{Large angles.} Turning well 1 alone should cost $2J_1(1-\cos\theta)$ if the energy were bilinear in the directions. For four electrons $J_1=2.924-0.209=2.715$ mHa. At $180^\circ$ the Heisenberg value is $4J_1=10.86$ mHa, while the levels give $13.92$ mHa: the prediction is 22\% too small, relative to the level result. At $30^\circ$ the shortfall is about 1\%. For three electrons the two values at $180^\circ$ are $-1.864$ and $-1.845$ mHa, a difference of 1\%. The two-site model has the same qualitative pattern: $\sin^2\frac\theta2=\frac12(1-\cos\theta)$ is of Heisenberg form, whereas $-w\cos\frac\theta2$ is not. The latter rises by $w$ up to $180^\circ$, but its small-angle curvature extrapolates to $w/2$. That is a shortfall of one half, larger than the 22\% of the three wells, which the two-site model does not describe quantitatively.

\textbf{The output moment.} For a small turn of the field in well 1, the angle of the output moment divided by that of the field is $0.975$ with four electrons and $1.004$ with three. The moment lags in the first case and overshoots in the second. This is the sign expected from (\ref{lag}), since $J_1$ is positive and then negative; the printed ratios use the moment without the weight $b$, so (\ref{lag}) applies to them approximately.

\section*{Computed results}
\begin{verbatim}
Grid step 0.2 bohr, box length 16.4 bohr
Well centres (bohr): 4.0 8.0 12.4
Grid points per well: 11
Mean depth 1.0 Ha, exchange field 0.3 Ha
Slopes: depth 0.2, field -0.3 per bohr
Sample energy z = -0.6 + 0.2i Ha
Inverse-t difference, well 1, at z (1/Ha; rows):
   0.0459+0.0077i -0.0074-0.0004i
   -0.0074-0.0004i 0.0055+0.0004i
Pair trace 1-2 at z, scattering: 0.007645+0.007687j
Pair trace 1-2 at z, full Green: 0.007645+0.007687j
Lowest up levels (Ha): -0.9284 -0.9064 -0.8825 -0.0773
Lowest down levels (Ha): -0.4512 -0.4145 -0.3698 0.1462
--- 3 electrons: 3 up, 0 down ---
Fermi energy -0.6668 Ha, gap 0.4313 Ha
J12: formula -0.46711, tilting -0.46711 mHa
J23: formula -0.18040, tilting -0.18040 mHa
J13: formula 0.00107, tilting 0.00107 mHa
J12 = -12.711 meV
Well 1 stiffness: pair sum -0.46604, levels -0.46604 mHa
Finite tilt: Lloyd -0.11298, levels -0.11298 mHa
Turn well 1 by 30 deg: levels -0.1248, Heisenberg -0.1249 mHa
Turn well 1 by 90 deg: levels -0.9274, Heisenberg -0.9321 mHa
Turn well 1 by 180 deg: levels -1.8454, Heisenberg -1.8642 mHa
Moment angle / field angle, well 1: 1.0036
--- 4 electrons: 3 up, 1 down ---
Fermi energy -0.4328 Ha, gap 0.0367 Ha
J12: formula 2.92396, tilting 2.92396 mHa
J23: formula 1.45026, tilting 1.45026 mHa
J13: formula -0.20902, tilting -0.20902 mHa
J12 = 79.565 meV
Well 1 stiffness: pair sum 2.71494, levels 2.71494 mHa
Finite tilt: Lloyd 0.71569, levels 0.71569 mHa
Turn well 1 by 30 deg: levels 0.7367, Heisenberg 0.7275 mHa
Turn well 1 by 90 deg: levels 6.0305, Heisenberg 5.4299 mHa
Turn well 1 by 180 deg: levels 13.9184, Heisenberg 10.8598 mHa
Moment angle / field angle, well 1: 0.9753
Finite tilt angles (rad): well 1 0.5; well 2 0.4, azimuth 1.0
\end{verbatim}
